**Scaling c in a radial Dirac solver**

For a fixed potential V(r), the program examines the expansion E(c) = E0 + a/c² + b/c⁴ + …, where E is the Dirac energy without rest energy and E0 the Schrödinger energy. The coefficient is a = ∫(V − E0) q0² dr with q0 = (P0′ + κP0/r)/2, where P0 is the normalized Schrödinger radial function and κ the Dirac quantum number. The Dirac energies come from integrating and matching an angle, while E0 and a come from a separate diagonalization in a Laguerre basis. For a pure Coulomb potential with Z = 80, the program asserts agreement of both sides with closed formulas. For a screened potential it asserts, for four states, that the last observed order is within 0.03 of 2 and that the Richardson value of a matches the integral to a relative 10⁻⁵. The output shows relative differences below 10⁻⁶, and a first-order term that gives 82% of the full 1s shift at the physical c. A deliberately faulty solver keeps the order 2 but yields a coefficient of the wrong sign, which is also asserted.

## Check in Python

```python
"""Scaling test of a radial Dirac solver (atomic units).

Result under test: for a fixed potential V(r), the Dirac energy without rest
energy obeys E(c) = E0 + a/c^2 + b/c^4 + ..., where E0 is the Schroedinger
energy and a = integral (V - E0) q0^2 dr, q0 = (P0' + kappa P0/r)/2.
P: large radial component, q: c times the small one, kappa: Dirac quantum
number, eps = 1/c^2.  V = -(1 + (Z-1) exp(-mu r))/r; mu = 0 is pure Coulomb.
The Dirac side integrates an angle theta, tan(theta) = q/(w P), and matches.
The Schroedinger side diagonalizes in a Laguerre basis.
"""
from math import atan2, cos, exp, log, log2, pi, sin, sqrt
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre

Z = 80.0
MU = 5.0
C0 = 1.0 / constants.fine_structure
EV = constants.physical_constants["Hartree energy in eV"][0]
SCALES = [1, 2, 4, 8]
# name: (kappa, nodes of P)
STATES = {"1s1/2": (-1, 0), "2s1/2": (-1, 1),
          "2p1/2": (1, 0), "2p3/2": (-2, 0)}


def orbital_l(kappa):
    return kappa if kappa > 0 else -kappa - 1


def charge(r, mu, exp_function=exp):
    """Effective charge, equal to -r V(r)."""
    return 1.0 + (Z - 1.0) * exp_function(-mu * r)


def angle_mismatch(energy, eps, kappa, nodes, mu, v_low):
    """Outward minus inward angle plus nodes*pi; zero at an eigenvalue.
    v_low = 1 is the Dirac equation; v_low = 0 plants a fault by
    omitting V from the factor 2 + eps (E - V)."""
    w = Z / 2

    def slope(x, theta):
        r = exp(x)
        s, c = sin(theta[0]), cos(theta[0])
        z_eff = charge(r, mu)
        upper = r * energy + z_eff
        lower = 2 * r + eps * (r * energy + v_low * z_eff)
        return [-upper / w * c * c + 2 * kappa * s * c - lower * w * s * s]

    gamma = sqrt(kappa**2 - eps * v_low * Z**2)
    if kappa < 0:
        theta_start = atan2(-Z / w, -kappa + gamma)
    else:
        theta_start = atan2((kappa + gamma) / w, eps * v_low * Z)
    mass_factor = 2 + eps * energy
    decay = sqrt(-energy * mass_factor)
    theta_end = atan2(-decay / mass_factor / w, 1.0)
    n = nodes + orbital_l(kappa) + 1
    x_match = log(n**2 / Z)
    options = dict(method="DOP853", rtol=1e-12, atol=1e-13)
    out = solve_ivp(slope, (log(1e-6 / Z), x_match), [theta_start], **options)
    inn = solve_ivp(slope, (log(40 / decay), x_match), [theta_end], **options)
    assert out.success and inn.success
    return out.y[0, -1] - inn.y[0, -1] + nodes * pi


def dirac_energy(c, kappa, nodes, mu, guess, v_low=1.0):
    """Energy without rest energy; c = None means the limit eps = 0."""
    eps = 0.0 if c is None else 1.0 / c**2
    width = abs(guess) * (1.5 * eps * Z**2 + 1e-4)
    return brentq(angle_mismatch, guess - width, guess + width,
                  args=(eps, kappa, nodes, mu, v_low), xtol=1e-11, rtol=1e-14)


def schroedinger(kappa, nodes, mu, size=30):
    """E0, the coefficient a, and the integral of q0^2."""
    l = orbital_l(kappa)
    zeta = 0.75 * Z
    t, weight = np.polynomial.legendre.leggauss(400)
    t, weight = (t + 1) / 2, weight / 2
    r_max = 240.0 / Z
    r = r_max * t**2
    dr = weight * 2 * r_max * t
    basis, slopes = [], []
    for k in range(size):
        poly = eval_genlaguerre(k, 2 * l + 2, 2 * zeta * r)
        dpoly = np.zeros_like(r)
        if k > 0:
            dpoly = -2 * zeta * eval_genlaguerre(k - 1, 2 * l + 3, 2 * zeta * r)
        front = r**(l + 1) * np.exp(-zeta * r)
        f = front * poly
        df = front * (((l + 1) / r - zeta) * poly + dpoly)
        norm = np.sqrt(np.sum(f * f * dr))
        basis.append(f / norm)
        slopes.append(df / norm)
    basis, slopes = np.array(basis), np.array(slopes)
    v = -charge(r, mu, np.exp) / r
    local = v + l * (l + 1) / (2 * r**2)
    h = (slopes * dr / 2) @ slopes.T + (basis * local * dr) @ basis.T
    overlap = (basis * dr) @ basis.T
    energies, vectors = eigh((h + h.T) / 2, (overlap + overlap.T) / 2)
    e0, coeff = energies[nodes], vectors[:, nodes]
    p0, dp0 = coeff @ basis, coeff @ slopes
    q0 = (dp0 + kappa * p0 / r) / 2
    return e0, np.sum((v - e0) * q0**2 * dr), np.sum(q0**2 * dr)


def richardson(values):
    """Columns of the table for errors in powers of 1/c^2, c doubled."""
    table = [list(values)]
    for k in range(1, len(values)):
        old = table[-1]
        table.append([(4**k * fine - coarse) / (4**k - 1)
                      for coarse, fine in zip(old, old[1:])])
    return table


def ladder(kappa, nodes, e0, v_low=1.0):
    """Energies, observed orders and Richardson table for the scaled c."""
    energy = [dirac_energy(s * C0, kappa, nodes, MU, e0, v_low) for s in SCALES]
    shift = [e - e0 for e in energy]
    order = [log2(a / b) for a, b in zip(shift, shift[1:])]
    table = richardson([(s * C0)**2 * d for s, d in zip(SCALES, shift)])
    return energy, order, table


# Pure Coulomb potential: both solvers against closed formulas
worst_dirac = worst_a = 0.0
for kappa, nodes in STATES.values():
    n = nodes + orbital_l(kappa) + 1
    e0, a, _ = schroedinger(kappa, nodes, 0.0)
    assert abs(e0 / (-Z**2 / (2 * n**2)) - 1) < 1e-9
    a_closed = -Z**4 / (2 * n**3) * (1 / abs(kappa) - 3 / (4 * n))
    worst_a = max(worst_a, abs(a / a_closed - 1))
    gamma = sqrt(kappa**2 - (Z / C0)**2)
    ratio = (Z / C0) / (n - abs(kappa) + gamma)
    closed = C0**2 * (1 / sqrt(1 + ratio**2) - 1)
    found = dirac_energy(C0, kappa, nodes, 0.0, e0)
    worst_dirac = max(worst_dirac, abs(found / closed - 1))
assert worst_dirac < 1e-9
assert worst_a < 1e-7

print(f"Nuclear charge Z = {Z:.0f}, screening mu = {MU:.1f} per bohr")
print(f"Physical c = {C0:.6f} a.u.; (Z/c)^2 = {(Z / C0)**2:.5f}")
print(f"1 hartree = {EV:.6f} eV")
print(f"Coulomb, 4 states: worst rel. error of Dirac E = {worst_dirac:.1e}")
print(f"Coulomb, 4 states: worst rel. error of integral a = {worst_a:.1e}")

# Screened potential: scaling of c and extrapolation
full_shift = {}
first_shift = {}
for name, (kappa, nodes) in STATES.items():
    e0, a, q_norm = schroedinger(kappa, nodes, MU)
    limit = dirac_energy(None, kappa, nodes, MU, e0)
    assert abs(limit / e0 - 1) < 1e-9
    energy, order, table = ladder(kappa, nodes, e0)
    a_rich = table[-1][0]
    rel = abs(a_rich / a - 1)
    assert abs(order[-1] - 2) < 0.03
    assert rel < 1e-5
    full_shift[name] = energy[0] - e0
    first_shift[name] = a / C0**2
    print(f"{name}: E0 = {e0:.6f} hartree; solver at 1/c^2=0: {limit:.6f}")
    print(f"  a (a.u.): integral {a:.2f}, Richardson {a_rich:.2f},"
          f" rel. diff. {rel:.1e}")
    print(f"  shift at physical c: full {full_shift[name]:.4f},"
          f" a/c^2 {first_shift[name]:.4f} hartree,"
          f" ratio {first_shift[name] / full_shift[name]:.4f}")
    print("  observed orders p:", ", ".join(f"{p:.4f}" for p in order))
    if name == "1s1/2":
        for s, e in zip(SCALES, energy):
            print(f"  c x {s}: E = {e:.6f}, E-E0 = {e - e0:.6f} hartree")
        for k, column in enumerate(table):
            print(f"  R{k} (a.u.):", ", ".join(f"{x:.2f}" for x in column))
        # deviation of the order from 2 must itself fall by about 4
        fall = (order[1] - 2) / (order[2] - 2)
        assert 3.5 < fall < 4.5
        # last correction in the table bounds the true error here
        last_step = abs(table[-1][0] - table[-2][-1])
        assert abs(a_rich - a) < last_step
        print(f"  (p-2) falls by factor {fall:.3f} in the last doubling")
        print(f"  last table correction {last_step:.2f},"
              f" true error {abs(a_rich - a):.2f} a.u.")
        # very large c: numerical error multiplied by c^2
        huge = 2**16
        e_huge = dirac_energy(huge * C0, kappa, nodes, MU, e0)
        rel_huge = abs((huge * C0)**2 * (e_huge - e0) / a - 1)
        assert rel_huge > rel
        print(f"  c x {huge}, no extrapolation: rel. error of a {rel_huge:.1e}")
        # planted fault: right limit and order, wrong coefficient
        _, bad_order, bad_table = ladder(kappa, nodes, e0, v_low=0.0)
        bad_a, bad_expected = bad_table[-1][0], -e0 * q_norm
        assert abs(bad_order[-1] - 2) < 0.03
        assert abs(bad_a / bad_expected - 1) < 1e-5
        assert bad_a > 0 > a
        print("  faulty code, orders p:",
              ", ".join(f"{p:.4f}" for p in bad_order))
        print(f"  faulty code, a (a.u.): Richardson {bad_a:.2f},"
              f" -E0*int q0^2 = {bad_expected:.2f}")

split_full = full_shift["2p3/2"] - full_shift["2p1/2"]
split_first = first_shift["2p3/2"] - first_shift["2p1/2"]
print(f"2p splitting at physical c: full {split_full:.4f},"
      f" first order {split_first:.4f} hartree")
print(f"2p splitting, full: {split_full * EV:.1f} eV")
print(f"1s shift, full: {full_shift['1s1/2'] * EV:.1f} eV")
print("PASS")
```

Printed output:

```
Nuclear charge Z = 80, screening mu = 5.0 per bohr
Physical c = 137.035999 a.u.; (Z/c)^2 = 0.34081
1 hartree = 27.211386 eV
Coulomb, 4 states: worst rel. error of Dirac E = 1.6e-13
Coulomb, 4 states: worst rel. error of integral a = 3.5e-13
1s1/2: E0 = -2822.803128 hartree; solver at 1/c^2=0: -2822.803128
  a (a.u.): integral -5083133.08, Richardson -5083128.93, rel. diff. 8.2e-07
  shift at physical c: full -330.0170, a/c^2 -270.6837 hartree, ratio 0.8202
  observed orders p: 2.2222, 2.0482, 2.0117
  c x 1: E = -3152.820133, E-E0 = -330.017005 hartree
  c x 2: E = -2893.530948, E-E0 = -70.727821 hartree
  c x 4: E = -2839.904112, E-E0 = -17.100984 hartree
  c x 8: E = -2827.043899, E-E0 = -4.240771 hartree
  R0 (a.u.): -6197344.82, -5312752.79, -5138193.13, -5096759.81
  R1 (a.u.): -5017888.79, -5080006.57, -5082948.71
  R2 (a.u.): -5084147.76, -5083144.85
  R3 (a.u.): -5083128.93
  (p-2) falls by factor 4.126 in the last doubling
  last table correction 15.92, true error 4.15 a.u.
  c x 65536, no extrapolation: rel. error of a 8.2e-02
  faulty code, orders p: 1.9125, 1.9773, 1.9943
  faulty code, a (a.u.): Richardson 4492288.47, -E0*int q0^2 = 4492288.51
2s1/2: E0 = -470.388849 hartree; solver at 1/c^2=0: -470.388849
  a (a.u.): integral -1463189.54, Richardson -1463188.14, rel. diff. 9.5e-07
  shift at physical c: full -96.8946, a/c^2 -77.9168 hartree, ratio 0.8041
  observed orders p: 2.2442, 2.0531, 2.0129
2p1/2: E0 = -460.683202 hartree; solver at 1/c^2=0: -460.683202
  a (a.u.): integral -1457500.77, Richardson -1457499.37, rel. diff. 9.6e-07
  shift at physical c: full -96.5630, a/c^2 -77.6139 hartree, ratio 0.8038
  observed orders p: 2.2448, 2.0532, 2.0129
2p3/2: E0 = -460.683202 hartree; solver at 1/c^2=0: -460.683202
  a (a.u.): integral -287730.22, Richardson -287730.21, rel. diff. 2.5e-09
  shift at physical c: full -16.0448, a/c^2 -15.3220 hartree, ratio 0.9550
  observed orders p: 2.0503, 2.0122, 2.0030
2p splitting at physical c: full 80.5181, first order 62.2919 hartree
2p splitting, full: 2191.0 eV
1s shift, full: -8980.2 eV
PASS
```
